\section*{The Hamaker Force on a Sphere and the Derjaguin Error}

\section*{Summing the attraction}

\textbf{Q.} I have a small particle near a polished wafer, and I am told that the attraction between them follows from an inverse-sixth law between atoms. What exactly is being assumed?

\textbf{A.} Four things. The particle is a solid sphere of radius $R$. The wafer is a half-space with a flat face, at a gap $d$ from the lowest point of the sphere. The atoms are smeared out into uniform densities $n_1$ (sphere) and $n_2$ (wafer). Finally, each pair of atoms, one from each body, has the energy
\begin{equation}
w(r)=-\frac{C}{r^6},\qquad C>0,
\end{equation}
whatever the other atoms do, and the energies add. In atomic units $C$ is in hartree bohr$^6$. No constant of nature appears in the algebra, so the formulas keep their form in eV and nm. I count a force as positive when it pushes the sphere away from the wafer. For now there is vacuum in the gap.

\textbf{Q.} That is a six-dimensional integral. How do you get through it without approximating?

\textbf{A.} By starting with one atom at height $z$ above the wafer. Let $h\ge z$ be its vertical distance from a wafer atom and $\rho$ the lateral distance. Then
\begin{equation}
U_1(z)=-Cn_2\int_z^\infty dh\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+h^2)^3}.
\end{equation}
With $u=\rho^2+h^2$ and $du=2\rho\,d\rho$, the inner integral is
\begin{equation}
\pi\int_{h^2}^\infty\frac{du}{u^3}=\frac{\pi}{2h^4},
\end{equation}
and since $\int_z^\infty h^{-4}dh=1/(3z^3)$,
\begin{equation}
U_1(z)=-\frac{\pi Cn_2}{6z^3},\qquad
f_1(z)=-\frac{dU_1}{dz}=-\frac{\pi Cn_2}{2z^4}.
\label{atom}
\end{equation}
The force $f_1$ is negative: the atom is pulled down.

\textbf{Q.} The sphere's atoms sit at different lateral positions as well as different heights.

\textbf{A.} The wafer looks the same from every lateral position, so the height alone matters. Cut the sphere into horizontal discs, and let $t$ be the height of a disc above the lowest point. Its distance from the centre is $|R-t|$, so its area is
\begin{equation}
\pi\left[R^2-(R-t)^2\right]=\pi(2Rt-t^2).
\end{equation}
All atoms in the disc are at $z=d+t$. Multiplying by $n_1f_1$ and adding the discs gives
\begin{equation}
F=-\frac{A}{2}\int_0^{2R}\frac{2Rt-t^2}{(d+t)^4}\,dt,\qquad A=\pi^2Cn_1n_2 .
\label{discs}
\end{equation}
The Hamaker constant $A$ is an energy. It holds everything about the materials; the integral holds the geometry.

\textbf{Q.} Please do that integral in full.

\textbf{A.} Put $s=d+t$ and $b=d+2R$. Then $t=s-d$ and $2R-t=b-s$, so the numerator is
\begin{equation}
t(2R-t)=(s-d)(b-s)=-s^2+(b+d)s-bd .
\end{equation}
Dividing by $s^4$ and integrating term by term,
\begin{equation}
\int_d^b\left[-\frac1{s^2}+\frac{b+d}{s^3}-\frac{bd}{s^4}\right]ds
=\left[\frac1s-\frac{b+d}{2s^2}+\frac{bd}{3s^3}\right]_d^b .
\end{equation}
At $s=b$ the bracket is $(3b-d)/(6b^2)$, and at $s=d$ it is $(3d-b)/(6d^2)$. The difference is
\begin{equation}
\frac{3bd^2-d^3-3b^2d+b^3}{6b^2d^2}=\frac{(b-d)^3}{6b^2d^2}=\frac{8R^3}{6d^2(d+2R)^2}.
\end{equation}
With the prefactor $-A/2$,
\begin{equation}
F(d)=-\frac{2AR^3}{3d^2(d+2R)^2}.
\label{F}
\end{equation}
As a check, the raw inverse-sixth law was summed numerically for $(R,d)=(1,0.1)$, $(1,0.7)$ and $(2,5)$. The largest relative deviation from this formula was $5.6\times10^{-15}$.

\textbf{Q.} Does it behave sensibly far away, where the sphere should act like a point?

\textbf{A.} Use the distance $c=d+R$ from the centre to the wafer. Then $d(d+2R)=(c-R)(c+R)=c^2-R^2$, and
\begin{equation}
F=-\frac{2AR^3}{3(c^2-R^2)^2}\;\longrightarrow\;-\frac{2AR^3}{3c^4}\qquad(c\gg R).
\end{equation}
A point holding all $\tfrac43\pi R^3n_1$ atoms would feel, by (\ref{atom}),
\begin{equation}
-\frac{4\pi R^3n_1}{3}\,\frac{\pi Cn_2}{2c^4}=-\frac{2AR^3}{3c^4},
\end{equation}
which agrees.

\section*{The short cut and its error}

\textbf{Q.} I have seen a simpler formula, in which the force goes as $R/d^2$. Where does that come from?

\textbf{A.} From treating the curved gap as a set of small flat gaps. First take two half-spaces a distance $h$ apart. The force per area on the upper one is the sum of $n_1f_1$ over its depth:
\begin{equation}
p(h)=n_1\int_h^\infty\left(-\frac{dU_1}{dz}\right)dz=n_1U_1(h)=-\frac{A}{6\pi h^3},
\end{equation}
because $U_1$ vanishes at infinity. The energy per area, taken as zero at infinite separation, is minus the work needed to pull the half-spaces apart from $d$ to infinity:
\begin{equation}
W(d)=\int_d^\infty p(h)\,dh=-\frac{A}{12\pi d^2}.
\end{equation}
Near its lowest point the sphere's surface is at height $h=d+\rho^2/(2R)$. Derjaguin's approximation uses this parabola for all $\rho$ and assigns the flat pressure $p(h)$ to each ring. Since $\rho\,d\rho=R\,dh$,
\begin{equation}
F_D=\int_0^\infty2\pi\rho\,p(h)\,d\rho=2\pi R\int_d^\infty p(h)\,dh=2\pi RW(d)=-\frac{AR}{6d^2}.
\label{FD}
\end{equation}

\textbf{Q.} Two approximations at once, a parabola and flat pressures. Their errors might partly cancel. Can you even say which way the result is wrong?

\textbf{A.} Yes, because the second one costs nothing here. A vertical column of atoms above the wafer feels the same force whatever its neighbours are, since the wafer is flat and the forces add. So $F_D$ is the exact pairwise force on some body: the infinite solid paraboloid above the surface $t=\rho^2/(2R)$. Its disc at height $t$ has area $\pi\rho^2=2\pi Rt$, and its force is
\begin{equation}
-\frac A2\int_0^\infty\frac{2Rt\,dt}{(d+t)^4}
=-AR\int_d^\infty\frac{s-d}{s^4}\,ds
=-AR\left(\frac1{2d^2}-\frac1{3d^2}\right)=-\frac{AR}{6d^2},
\end{equation}
the same as (\ref{FD}). The sphere's disc has the smaller area $\pi(2Rt-t^2)$, and the sphere stops at $t=2R$. The sphere therefore fits inside the paraboloid. The additional matter can only pull, so within this model $|F_D|>|F|$ at every gap.

\textbf{Q.} Then how much does the additional matter pull?

\textbf{A.} It has two parts. The flank surrounds the sphere, at heights below $2R$, and its discs have area $\pi t^2$. The rest lies above the sphere. Hence
\begin{equation}
|F_D|-|F|=\frac A2\int_0^{2R}\frac{t^2\,dt}{(d+t)^4}+AR\int_{2R}^\infty\frac{t\,dt}{(d+t)^4}.
\end{equation}
The derivative of $t^3/[3d(d+t)^3]$ is $t^2/(d+t)^4$, so the flank gives
\begin{equation}
\frac{A}{6d}\left(\frac{2R}{d+2R}\right)^3 .
\end{equation}
The second part, again with $s=d+t$ and $b=d+2R$, is
\begin{equation}
AR\left(\frac{1}{2b^2}-\frac{d}{3b^3}\right)=\frac{AR(d+6R)}{6(d+2R)^3}.
\end{equation}
For $d\ll R$ the flank tends to $A/(6d)$ and the upper part to $A/(8R)$. Divided by $|F_D|=AR/(6d^2)$, these are $d/R$ and $3d^2/(4R^2)$. The leading error therefore comes from the flank, where the true surface curves away from the wafer faster than the parabola does.

\textbf{Q.} Is there a formula for the total error that does not need a small gap?

\textbf{A.} Divide (\ref{FD}) by (\ref{F}):
\begin{equation}
\frac{F_D}{F}=\frac{AR}{6d^2}\,\frac{3d^2(d+2R)^2}{2AR^3}=\frac{(d+2R)^2}{4R^2}=\left(1+\frac{d}{2R}\right)^2 .
\end{equation}
Subtracting one gives the error relative to the exact pairwise force:
\begin{equation}
\frac{F_D-F}{F}=\frac dR+\frac{d^2}{4R^2}.
\label{err}
\end{equation}
For $d\ll R$ this is of order $d/R$, with coefficient one. For $d\gg R$ the second term takes over and the short cut is useless: it falls as $d^{-2}$ where the true pairwise force falls as $d^{-4}$. If you prefer the error relative to $F_D$, then
\begin{equation}
1-\frac{F}{F_D}=1-\left(1+\frac d{2R}\right)^{-2}=\frac dR-\frac{3d^2}{4R^2}+\dots,
\end{equation}
with the same leading term.

\textbf{Q.} So I may use the same error estimate for the energy needed to pull the particle off?

\textbf{A.} No, the energy is worse. To find it, write the force as a square. Because $1/x-1/(x+2R)=2R/[x(x+2R)]$,
\begin{equation}
F(x)=-\frac{AR}{6}\left[\frac1x-\frac1{x+2R}\right]^2 .
\end{equation}
Expand the square, and rewrite its cross term with the same identity:
\begin{equation}
-\frac{2}{x(x+2R)}=-\frac1R\left(\frac1x-\frac1{x+2R}\right).
\end{equation}
Since $F=-dU/dx$ and $U(\infty)=0$, the energy is
\begin{equation}
U(d)=\int_d^\infty F\,dx=-\frac A6\left[\frac Rd+\frac R{d+2R}+\ln\frac d{d+2R}\right].
\end{equation}
The same integral of $F_D$ gives $U_D=-AR/(6d)$. Therefore
\begin{equation}
1-\frac U{U_D}=\frac dR\ln\frac{d+2R}{d}-\frac d{d+2R}
=\frac dR\left[\ln\frac{2R}d-\frac12\right]+O\!\left(\frac{d^2}{R^2}\right).
\label{uerr}
\end{equation}
The logarithm has a simple origin. The excess force is about $A/(6x)$ for $x\ll R$, and integrating $1/x$ from $d$ up to distances of order $R$ gives a logarithm. The energy collects errors from the whole path, including gaps where the short cut is poor.

\section*{A particle in water}

\textbf{Q.} My particle is in a rinse bath, not in vacuum. Does the water spoil the geometry?

\textbf{A.} Not in the pairwise model. When the sphere moves, water moves into the place it left. Label sphere, wafer and water 1, 2 and 3, and let $K_{ij}=C_{ij}n_in_j$. Write $J(X,Y)$ for the double volume integral of $r^{-6}$ over regions $X$ and $Y$, cut off at a molecular distance smaller than the gap so that touching regions give finite values. With sphere $S$, wafer $H$ and water $M$ filling all other space,
\begin{equation}
E=-K_{12}J(S,H)-K_{13}J(S,M)-K_{23}J(H,M)-\tfrac12K_{33}J(M,M)+\text{const}.
\end{equation}
Since $M$ is all space minus $S$ minus $H$, the parts that depend on the gap are $-J(S,H)$ in $J(S,M)$, $-J(S,H)$ in $J(H,M)$, and $+J(S,H)$ in $\tfrac12J(M,M)$. So
\begin{equation}
E=-(K_{12}-K_{13}-K_{23}+K_{33})\,J(S,H)+\text{const}.
\end{equation}
The same integral survives. We need only redefine $A$ as $\pi^2$ times the bracket. If this $A$ is positive, as in the case below, the results above carry over.

\textbf{Q.} Give me numbers for a real case.

\textbf{A.} Take a SiC debris particle near a polished SiC wafer in water, with $R=50$ nm and $A=1$ eV. Both values are rough. At $d=1$ nm we have $d+2R=101$ nm, and
\begin{align}
F&=-\frac{2(1)(50)^3}{3(1)^2(101)^2}=-8.17\ \text{eV/nm}=-1.31\ \text{nN},\\
F_D&=-\frac{(1)(50)}{6(1)^2}=-8.33\ \text{eV/nm}.
\end{align}
The overestimate is $0.02+0.0001$, or $2.0\,\%$ of $F$. Of the excess, $0.162$ eV/nm comes from the flank and $0.002$ eV/nm from above the sphere. The energies are $U=-7.65$ eV and $U_D=-8.33$ eV, an error of $8.2\,\%$ relative to $U_D$. The leading form in (\ref{uerr}) gives $0.02(\ln100-0.5)=0.082$.

With $R$ and $A$ held fixed, the force error rises to $10\,\%$ at 5 nm and $21\,\%$ at 10 nm. The energy errors there are $26\,\%$ and $39\,\%$. The numerical output lists the separate values.

\textbf{Q.} You corrected a two per cent error. Are there not larger ones in the model itself?

\textbf{A.} There are. I sized several with outside results that I do not derive here. Lifshitz theory, which treats the bodies as dielectrics instead of sums of pairs, gives $A=1.15$ eV when retardation is left out. Its input is a rough dielectric model of SiC and water. Moving the ultraviolet oscillator energies within a plausible range (8 to 10 eV for SiC, 13 to 22 eV for water) takes $A$ from about 0.7 to 1.15 eV, so this supports the chosen $A$ only to within a factor of about 1.5. Of that $A$, $1.1\,\%$ is a static part that dissolved salt can screen.

Retardation means that the field takes time to cross the gap and return, which weakens the attraction. In the same dielectric model, applied through $F_D=2\pi RW$, it lowers the force by $4.5\,\%$ at 1 nm, $27\,\%$ at 5 nm and $46\,\%$ at 10 nm. These are the largest values within the range of oscillator energies quoted above; over that range the reduction runs from $2.0$ to $4.5\,\%$ at 1 nm, from $16$ to $27\,\%$ at 5 nm and from $31$ to $46\,\%$ at 10 nm. Retardation therefore exceeds the Derjaguin error of the force at 5 and 10 nm, while at 1 nm the two can be equal.

At a fixed mean gap, roughness acts the other way. Averaging $1/d^2$ over a gentle sinusoidal height variation of 0.2 nm rms, at a mean gap of 1 nm, raises the force by $13\,\%$. The near parts gain more than the far parts lose. If instead the 1 nm is measured from the tops of the same corrugation, the mean gap is 1.28 nm and the averaged force falls by about $35\,\%$.

\textbf{Q.} And the atoms? One nanometre is only a few layers.

\textbf{A.} Suppose each body is a stack of planes 0.25 nm apart, roughly the bilayer spacing of SiC, with the outermost plane half a spacing behind the continuum face. Summing over planes instead of integrating over depth changes the flat-plate energy $W$ at 1 nm by $-2.9\,\%$. This carries over to the sphere through $2\pi RW$ only if its layers follow the curved surface. A sphere cut from flat planes parallel to the wafer ends in terraces. Summing its discs directly changes the force by $-0.2\,\%$ when the lowest plane lies half a spacing above the lowest point, and by up to about $-4\,\%$ for other positions of the planes. The definition of the gap matters much more. If 1 nm were measured between the outermost planes, the continuum gap would be 0.75 nm, and the near-contact law $d^{-2}$ would raise the force by a factor of about $(1/0.75)^2\approx1.8$. At a gap near 1 nm, a force quoted without saying where the gap begins is therefore uncertain by far more than $d/R$.

\textbf{Q.} Surfaces in water can be charged. Does that change the sign?

\textbf{A.} It can. Take 1 mM of a salt with singly charged ions, and fix both surfaces at the same potential of 30 mV. The Debye length is then 9.7 nm. Linear double-layer theory, again with the Derjaguin construction, gives a repulsion of 0.020 nN at 1 nm, which is $1.5\,\%$ of the unretarded attraction. At 5 nm it is $32\,\%$, and at 10 nm $98\,\%$.

Now include retardation. At 10 nm the attraction falls from 0.0110 nN to about $0.54\times0.0110=0.006$ nN, less than the repulsion of 0.011 nN. For these parameters the estimated net force is repulsive at 10 nm, while at 5 nm it is still attractive: $0.73\times0.048=0.035$ nN against 0.015 nN. These are estimates of size, since 30 mV is already at the edge of the linear theory and the Derjaguin construction is itself poor at the larger gaps. They also depend on holding the potential fixed. If the surfaces instead kept the charge they carry when far apart, the repulsion would be stronger. Linear theory exaggerates it in that case. The nonlinear Poisson--Boltzmann equation, with the same Derjaguin construction, gives about 0.034 nN at 5 nm, which roughly balances the attraction, so the sign there is not settled.

\textbf{Q.} How close is this sphere to what is left on a wafer after polishing?

\textbf{A.} The materials and the size are plausible, but a fragment need not be round, and the shape matters a great deal. A flat facet of radius 10 nm lying parallel to the wafer at 1 nm would feel, from $p(h)$ alone,
\begin{equation}
\pi(10)^2\,\frac{1}{6\pi(1)^3}=16.7\ \text{eV/nm},
\end{equation}
about twice the force on the whole sphere. Both surfaces are also taken as bare SiC; a surface oxide with a thickness comparable to the gap would lower the attraction, and I have not sized that effect. The gap of 1 nm describes a particle held off by a thin water film. In hard contact the separation is comparable with the layer spacing, and the continuum formula should not be trusted.

Two other omissions are harmless here. With a rough Young modulus of 400 GPa, the pull at 1 nm changes the gap by less than $10^{-3}$ nm. The buoyant weight is about $10^{-8}$ nN, some $10^8$ times smaller than the attraction, so gravity will not remove the particle.

\textbf{Q.} If I take a better $A$ from Lifshitz theory, does (\ref{err}) then become the true curvature correction?

\textbf{A.} No. A better $A$ repairs the flat-plate energy $W$, and with it the leading force $2\pi RW$. The correction $d/R$ came from adding pairs over the volume of a sphere. In a real dielectric the atoms alter each other's response, and the alteration depends on the shape of the body. The coefficient one in front of $d/R$ therefore belongs to the pairwise, unretarded model. For a real particle (\ref{err}) is at most a rough guide to the size of the curvature error while $d\ll R$ and retardation is weak, not a correction factor to be applied to a measured force.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values)
Hamaker constant A = 1.00 eV = 1.60e-19 J
sphere radius R = 50 nm; temperature = 300 K
SiC permittivity: static 10.0, optical 6.5
SiC oscillators: 10.0 eV and 0.1 eV
water permittivity: static 80.0, optical 1.78
water oscillator: 13.0 eV
salt = 1.0 mM; surface potential = 30 mV
TEST OF THE FORCE FORMULA
largest relative deviation from pair sum = 5.6e-15
GAP d = 1 nm, d/R = 0.020
 exact pairwise force = -8.16913 eV/nm = -1.30884 nN
 Derjaguin force = -8.33333 eV/nm
 force overestimate (F_D-F)/F = 2.010 %
 excess: flank 0.161765, above sphere 0.002435 eV/nm
 exact energy U = -7.6467 eV; Derjaguin U_D = -8.3333 eV
 energy error 1-U/U_D = 8.24 %
 retardation lowers force by 4.5 %
 double-layer repulsion = 0.0195 nN, 1.5 % of attraction
GAP d = 5 nm, d/R = 0.100
 exact pairwise force = -0.30234 eV/nm = -0.04844 nN
 Derjaguin force = -0.33333 eV/nm
 force overestimate (F_D-F)/F = 10.250 %
 excess: flank 0.028795, above sphere 0.002196 eV/nm
 exact energy U = -1.2386 eV; Derjaguin U_D = -1.6667 eV
 energy error 1-U/U_D = 25.68 %
 retardation lowers force by 27.3 %
 double-layer repulsion = 0.0154 nN, 31.8 % of attraction
GAP d = 10 nm, d/R = 0.200
 exact pairwise force = -0.06887 eV/nm = -0.01103 nN
 Derjaguin force = -0.08333 eV/nm
 force overestimate (F_D-F)/F = 21.000 %
 excess: flank 0.012522, above sphere 0.001941 eV/nm
 exact energy U = -0.5094 eV; Derjaguin U_D = -0.8333 eV
 energy error 1-U/U_D = 38.87 %
 retardation lowers force by 45.9 %
 double-layer repulsion = 0.0108 nN, 98.3 % of attraction
OTHER NEGLECTED EFFECTS AT d = 1 nm
Lifshitz estimate of A without retardation = 1.15 eV
static share of A that salt can screen = 1.1 %
Debye length = 9.7 nm
layers 0.25 nm apart change force by -2.9 %
roughness of 0.2 nm rms changes force by 13.3 %
interaction patch radius sqrt(2Rd) = 10.0 nm
Young modulus = 400 GPa; Poisson ratio = 0.2
elastic yielding of the gap = 3.1e-04 nm
density contrast = 2200 kg/m^3
buoyant weight = 1.1e-08 nN
\end{verbatim}
